# A Straight Y-Function Plot Does Not Validate the Extracted Mobility

## A device whose contacts hide half the mobility

Take a field-effect transistor at a small, fixed drain bias $V_d$. Let $V=V_g-V_t$ be the gate voltage above threshold, and let the channel be an ideal gated sheet of resistance $1/(\beta V)$, with

$$\beta=\frac{\mu C_{ox}W}{L}.$$

Here $\mu$ is the channel mobility, $C_{ox}$ the gate capacitance per area, and $W$ and $L$ the channel width and length. Suppose that the two contacts together also have the resistance $1/(\beta V)$. The total is then $R=2/(\beta V)$, and

$$I=\frac{V_d}{R}=\frac{\beta V_d}{2}V,\qquad g_m=\frac{dI}{dV_g}=\frac{\beta V_d}{2}.$$

The Y-function is defined as $Y=I/\sqrt{g_m}$. For this device

$$Y=\sqrt{\frac{\beta V_d}{2}}\;(V_g-V_t).$$

The plot of $Y$ against $V_g$ is perfectly straight and crosses zero at the true threshold. The analysis assumes a slope $s=\sqrt{\beta V_d}$, and so reports the apparent mobility

$$\mu_{app}=\frac{s^2L}{WC_{ox}V_d}. \tag{1}$$

Inserting $s^2=\beta V_d/2$ gives $\mu_{app}=\mu/2$. Half the mobility has disappeared, and the plot shows no sign of it. The contact resistance falls with the gate voltage just as the channel resistance does, so this transfer curve alone cannot tell one from the other.

## The counter-example with realistic numbers

Now let the contacts have a constant part as well. Multiplied by the width, the resistance of both contacts together is $r_0+a/V$, so that

$$RW=\frac{L}{\mu C_{ox}V}+r_0+\frac{a}{V}. \tag{2}$$

The parameters are round values in the regime of a back-gated monolayer MoS$_2$ transistor at 300 K. The gate oxide is 90 nm of SiO$_2$, with $C_{ox}=38.37$ nF/cm$^2$. The channel has $L=0.5$ µm, $W=10$ µm and a true mobility of 40 cm$^2$/Vs. The threshold is 2 V, the drain bias 0.05 V, and $V$ runs from 10 to 30 V. For the contacts, $r_0=2.0$ kΩ µm and $a=176.9$ kΩ µm V; a model that produces this $a$ follows below.

At $V=10$ V the channel contributes 32.58 kΩ µm and the contacts 19.69 kΩ µm. Their sum, 52.27 kΩ µm, divided by 10 µm is 5.227 kΩ, and 0.05 V across it drives 9.57 µA. The same procedure at three overdrives, with $g_m$ from numerical differentiation of the current, gives:

| $V$ (V) | $I$ (µA) | $g_m$ (µS) | $Y$ ($10^{-3}$ (A V)$^{1/2}$) |
|---|---|---|---|
| 10 | 9.567 | 0.9201 | 9.974 |
| 20 | 18.428 | 0.8535 | 19.947 |
| 30 | 26.660 | 0.7939 | 29.921 |

The transconductance falls by 14 % across the window, so the transfer curve itself is bent. Yet $Y$ is proportional to $V$. A straight-line fit has slope $s=0.99737\times10^{-3}$ (A/V)$^{1/2}$ and intercept 2.0000 V. Its largest residual is $5.6\times10^{-11}$ of the largest $Y$, which is numerical noise. Equation (1) then gives

$$\mu_{app}=\frac{(0.99737\times10^{-3})^2\times0.05}{38.37\times10^{-9}\times0.05}\ \frac{\text{cm}^2}{\text{Vs}}=25.9\ \frac{\text{cm}^2}{\text{Vs}},$$

where the upper 0.05 is $L/W$ and the lower one is $V_d$ in volts. The result is 35 % below the true 40 cm$^2$/Vs.

The contact resistance that the method returns is just as misleading. Subtracting the apparent channel term $V_d/(s^2V)$ from the measured $R$ leaves a constant, which is 2.0 kΩ µm after multiplication by $W$. The actual contact resistance runs from 19.69 kΩ µm at 10 V to 7.90 kΩ µm at 30 V. The small constant seems to confirm that the contacts are good, but it is only the part of their resistance that the gate does not control.

## The correct general statement

Let $V_d$ be fixed, and let $I>0$ and $g_m>0$ over the gate range considered, which lies above $V_0$. Write $R(V_g)=V_d/I$ for the total resistance. Then:

**$Y$ is a rising straight line with zero crossing $V_0$ if and only if**

$$R=\frac{P}{V_g-V_0}+Q,\qquad P>0. \tag{3}$$

Linearity tests the form of the total resistance. It does not test how $P$ is divided between channel and contacts.

**Proof.** Differentiate $I=V_d/R$ at fixed $V_d$, with a prime for $d/dV_g$:

$$g_m=-\frac{V_dR'}{R^2}.$$

Since $g_m>0$, the derivative $R'$ is negative and the square root is real:

$$Y=\frac{I}{\sqrt{g_m}}=\frac{V_d}{R}\cdot\frac{R}{\sqrt{V_d(-R')}}=\sqrt{\frac{V_d}{-R'}}. \tag{4}$$

The resistance itself has cancelled, and only its gate derivative remains. If (3) holds, then $-R'=P/(V_g-V_0)^2$, and (4) gives $Y=\sqrt{V_d/P}\,(V_g-V_0)$, a straight line.

Conversely, let $Y=s(V_g-V_0)$ with $s>0$. Squaring (4) and solving for the derivative gives

$$R'=-\frac{V_d}{s^2(V_g-V_0)^2}.$$

Integration over $V_g$ yields

$$R=\frac{V_d}{s^2(V_g-V_0)}+Q,$$

with $Q$ the constant of integration. This is (3) with $P=V_d/s^2$. $\square$

**The apparent mobility.** Comparing (2) with (3) gives

$$P=\frac1W\left(\frac{L}{\mu C_{ox}}+a\right),\qquad Q=\frac{r_0}{W},\qquad V_0=V_t.$$

Put $s^2=V_d/P$ into (1). The drain bias cancels:

$$\mu_{app}=\frac{L}{WC_{ox}P}=\frac{L}{L/\mu+C_{ox}a}.$$

Multiplying numerator and denominator by $\mu$,

$$\mu_{app}=\mu\,\frac{L}{L+\lambda},\qquad \lambda=\mu C_{ox}a. \tag{5}$$

The gated part of the contacts acts as an added channel length $\lambda$ that the analysis leaves out. In the example $\lambda=271$ nm, so $\mu_{app}=40\times500/771=25.9$ cm$^2$/Vs, in agreement with the fit.

Equation (5) has two instructive limits. For $L\gg\lambda$ the error vanishes as $\lambda/L$. For $L\ll\lambda$ the apparent mobility tends to $L/(C_{ox}a)$, which does not contain $\mu$ at all: the method then measures the contacts. Raising the overdrive does not help, because $V$ does not appear in (5). For a fixed contact coefficient $a$, a better channel has a larger $\lambda$ and suffers a larger relative error.

## What the method does remove

The Y-function does what it was designed to do. A constant contact resistance enters $Q$ and drops out of $R'$, however large it is. With the contacts of the example replaced by a constant 20 kΩ µm, the same fit returns 40.000 cm$^2$/Vs.

First-order mobility attenuation is removed too. If the channel mobility is $\mu/(1+\theta V)$, the channel resistance becomes

$$\frac{1+\theta V}{\beta V}=\frac{1}{\beta V}+\frac{\theta}{\beta},$$

and the extra term is a constant. Adding $\theta=0.01$ V$^{-1}$ to the example leaves the apparent mobility at 25.926 cm$^2$/Vs. Attenuation of this form in the channel does no harm, and the error caused by the contacts stays. If the sheet under the metal is attenuated as well, the contact term is no longer exactly proportional to $1/V$, and the cancellation is only approximate: with $\rho_c=k/V$ unchanged, the same $\theta$ in channel and contact sheet lowers the apparent mobility by 0.4 % for $\theta=0.01$ V$^{-1}$ and by 5 % for $\theta=0.05$ V$^{-1}$.

The immunity is therefore to contact resistance that does not depend on the gate. In a back-gated device, where the gate extends under the metal, that is a condition to be established.

## Where a term inverse in overdrive comes from

The simplest source is a stretch of gated sheet between each metal edge and the region counted as channel. If each stretch has length $\ell$ and mobility $\mu_a$, the two together contribute $2\ell/(\mu_aC_{ox}V)$ to $RW$. Hence $a=2\ell/(\mu_aC_{ox})$ and $\lambda=2\ell\mu/\mu_a$. For $\mu_a=\mu$ this says merely that the channel is longer by $2\ell$ than was assumed. A damaged stretch with $\mu_a<\mu$ counts for more than its length.

The second source is the sheet underneath the metal, and the example uses this one. Let $x$ run from the contact edge at 0 to the far end at $L_c$. Let $u(x)$ be the voltage of the sheet relative to the metal, and $J(x)$ the current in the sheet per unit width. With sheet resistance $\rho_s$ and specific contact resistivity $\rho_c$,

$$\frac{du}{dx}=-\rho_sJ,\qquad \frac{dJ}{dx}=-\frac{u}{\rho_c}.$$

The first equation is Ohm's law in the sheet. The second states that current leaves the sheet for the metal. Differentiating the first and inserting the second gives

$$\frac{d^2u}{dx^2}=\frac{u}{L_T^2},\qquad L_T=\sqrt{\rho_c/\rho_s}.$$

No current flows past the far end, so $du/dx=0$ at $x=L_c$ and $u\propto\cosh[(L_c-x)/L_T]$. Then $J=-u'/\rho_s\propto\sinh[(L_c-x)/L_T]/(\rho_sL_T)$ with the same prefactor, and the resistance of one contact times its width is

$$\frac{u(0)}{J(0)}=\rho_sL_T\coth\frac{L_c}{L_T}. \tag{6}$$

The gate controls the sheet under the metal, so $\rho_s=1/(\mu_cC_{ox}V)$, with $\mu_c$ the mobility there. Suppose further that the contact conductance per area grows in proportion to the carrier density, $\rho_c=k/V$. This is a model assumption, not a general law. The overdrive then cancels in the transfer length, $L_T=\sqrt{k\mu_cC_{ox}}$, and (6) is proportional to $1/V$ for any contact length. Two contacts give

$$a=\frac{2L_T}{\mu_cC_{ox}}\coth\frac{L_c}{L_T},\qquad \lambda=2\,\frac{\mu}{\mu_c}\,L_T\coth\frac{L_c}{L_T}.$$

In the example $k=6.0\times10^{-5}$ Ω cm$^2$ V, $\mu_c=20$ cm$^2$/Vs and $L_c=1.0$ µm, so that $L_T=67.9$ nm. The hyperbolic cotangent is practically 1, and $\lambda\approx2\times2\times67.9$ nm, about 271 nm. The currents in the table were computed with each contact as a discrete ladder of resistors rather than from (6), so the agreement of the fit with (5) also tests this contact formula.

## One curve, two devices

Consider a second transistor with a channel mobility of 25.9 cm$^2$/Vs and a constant contact resistance of 2.0 kΩ µm. By (2) it has the same $P$ and the same $Q$ as the first, hence the same current at every gate voltage. Computed with the ladder contacts for the first device and the unrounded $\mu_{app}$ for the second, the two currents differ by at most 2.3 parts per million, although the channel mobilities are 40 and 25.9 cm$^2$/Vs.

Within this linear-regime model, therefore, no treatment of the single transfer curve can recover the mobility. More gate points, less noise or another fitting function would not help. Information of another kind is needed.

A series of channel lengths supplies it, provided that $\mu$, $C_{ox}$ and the contacts are the same in every device. Dividing $L$ by (5) gives

$$\frac{L}{\mu_{app}}=\frac{L}{\mu}+C_{ox}a. \tag{7}$$

The slope against $L$ is $1/\mu$, and the intercept gives $a$. The simulated devices show the trend:

| $L$ (µm) | 0.2 | 0.5 | 1.0 | 2.0 | 5.0 |
|---|---|---|---|---|---|
| $\mu_{app}$ (cm$^2$/Vs) | 16.97 | 25.93 | 31.46 | 35.22 | 37.94 |

All five Y-plots are straight. From the end points, $L/\mu_{app}$ is 0.01179 and 0.13179 in units of µm Vs/cm$^2$. The difference, 0.1200, divided by 4.8 µm is 0.0250 Vs/cm$^2$, or 40 cm$^2$/Vs. A fit to all five lengths gives 40.000 cm$^2$/Vs. The digits reflect noiseless data and identical contacts, not the accuracy to be expected in a laboratory. Equation (7) is exact only for contacts of the form $r_0+a/V$. For the two other contact laws treated below, the five lengths give 40.1 and 40.2 cm$^2$/Vs, the two shortest alone give 40.7 and 41.1 cm$^2$/Vs, and the threshold read from the Y-plot changes with length by about 2 V.

Equivalently, $RW$ can be plotted against $L$ at one common overdrive. By (2) the slope is $1/(\mu C_{ox}V)$ and the intercept is the full contact resistance $r_0+a/V$. At 20 V the series returns 40.000 cm$^2$/Vs and 10.84 kΩ µm, where the Y-function had reported 2.0 kΩ µm. Since the slope contains $V$, the threshold of each device must be known.

A four-probe measurement is the other remedy. Voltage probes a distance $L_p$ apart inside the channel, which draw no current and do not disturb the sheet, see the resistance $L_p/(W\mu C_{ox}V)$ without any contact term.

## When the plot is only nearly straight

If the contact resistance has another dependence on the gate, the line bends. The question is whether the bend would be noticed.

Let $\rho_c$ be independent of the gate. For a contact much longer than $L_T$, (6) becomes $\sqrt{\rho_s\rho_c}$, and the two contacts add $2\sqrt{\rho_c/(\mu_cC_{ox})}\,V^{-1/2}$ to $RW$. Differentiation turns the factor 2 into 1:

$$-WR'=\frac{L}{\mu C_{ox}V^2}+\sqrt{\frac{\rho_c}{\mu_cC_{ox}}}\;V^{-3/2}.$$

This is not of the form (3), so $Y$ is curved. With $\rho_c=3.0\times10^{-6}$ Ω cm$^2$, the value that $k/V$ takes at 20 V, the straight-line fit gives 28.3 cm$^2$/Vs, still 29 % too low. The largest residual is 0.44 % of the largest $Y$, and the coefficient of determination is $R^2=0.9999$. Scatter of half a percent of full scale would be as large as the bend. These numbers depend on the gate window: 10 to 20 V gives 29.4 cm$^2$/Vs with a residual of 0.19 %, and 20 to 30 V gives 27.2 cm$^2$/Vs with 0.09 %. The extracted threshold is 0.97 V instead of 2 V, which is a clue only if the threshold is known independently.

Next, let the contacts turn on 3 V later than the channel, with the term $a/(V-3\text{ V})$. The total resistance now has two poles in $V_g$, while (3) has one, so the plot cannot be exactly straight. The fit gives 26.6 cm$^2$/Vs and a threshold of 3.48 V, with a largest residual of 0.25 % and $1-R^2=1.6\times10^{-5}$. An excellent fit thus accompanies a 34 % error in the mobility and a threshold that belongs to neither the channel nor the contacts.

## The model beside real devices

The channel mobility of 40 cm$^2$/Vs and the contact resistance of order 10 kΩ µm are meant as plausible magnitudes for a monolayer MoS$_2$ transistor at room temperature. The contact parameters were chosen and do not describe a particular metal. The contact law itself is a model assumption, and the result depends on it. Replacing $\rho_c=k/V$ by a constant moves the apparent mobility from 25.9 to 28.3 cm$^2$/Vs, and the 3 V contact offset moves it by $+2.4$ %.

Other omissions were sized one at a time, with rough material inputs and relative to 25.9 cm$^2$/Vs. Fermi-level filling together with $10^{12}$ traps per eV and cm$^2$ changes the apparent mobility by $-1.5$ %; with ten times as many traps the change is $-11$ to $-13$ %, depending on where the overdrive is counted from. A threshold that rises steadily by 0.5 V during an upward sweep gives $-2.5$ %, and one that falls by as much gives $+2.5$ %. Velocity saturation of the form $\mu/(1+\mu E/v_{sat})$ gives about $-0.55$ % for $v_{sat}=3\times10^6$ cm/s and $-1.6$ % for $10^6$ cm/s; a law quadratic in the field gives practically nothing. A channel mobility that grows as $V^{0.1}$ and equals 40 cm$^2$/Vs at 20 V gives $+0.1$ % for the window 10 to 30 V, which is centred on that point, and moves the extracted threshold to 2.6 V; the windows 10 to 20 V and 20 to 30 V give $-1.6$ % and $+1.7$ %. The finite drain bias has no visible effect. To first order in $V_d$ it replaces $V$ by $V-V_d/2$ in both the channel and the contact terms, which shifts the line without changing its slope. Fringing fields raise the gate capacitance by at most 4.0 % for a uniform dielectric around the strip, and all mobilities obtained with the parallel-plate $C_{ox}$ are too high by up to that amount. Except for the larger trap density, each of these is small beside the 35 % loss.

Heating, estimated from conduction through the oxide alone, is 0.02 K. The oxide field reaches 3.6 MV/cm, below the rough breakdown value of 10 MV/cm, and ideal tunnelling through the oxide is negligible. The assumption of ohmic contacts was not sized. At 10 V each contact drops 9.4 mV, about a third of the thermal voltage of 25.9 mV, so a contact limited by a barrier need not be ohmic there. Whether it is must be checked by varying $V_d$.

A straight Y-plot thus supports equation (3) for the total resistance, within the scatter of the data. To read its slope as the channel mobility, one must also show that $\lambda\ll L$, by a length series or by a four-probe measurement.

## Numbers as computed

```
Oxide thickness 90 nm, Cox 38.37 nF/cm2
L 0.5 um, W 10 um, contact length 1.0 um
True mobility 40, under metal 20 cm2/Vs
Vt 2.0 V, Vd 0.05 V, overdrive 10 to 30 V, T 300 K
k 6.0e-05 ohm cm2 V, r0 2.0 kohm um
Electron density at 10, 30 V: 2.39e+12, 7.18e+12 cm-2
Transfer length 67.9 nm
a (both contacts) 176.9 kohm um V
Added length lam 271.4 nm
V=10 V: channel 32.58, contacts 19.69 kohm um
  I 9.567 uA, gm 0.9201 uS, Y 9.974 x 1e-3 (A V)^0.5
V=20 V: channel 16.29, contacts 10.84 kohm um
  I 18.428 uA, gm 0.8535 uS, Y 19.947 x 1e-3 (A V)^0.5
V=30 V: channel 10.86, contacts 7.90 kohm um
  I 26.660 uA, gm 0.7939 uS, Y 29.921 x 1e-3 (A V)^0.5
Y slope 0.99737 x 1e-3 (A/V)^0.5
Apparent mobility: fit 25.926, formula 25.926 cm2/Vs
Mobility loss 35.2 %
Extracted Vt 2.0000 V, contact resistance 2.000 kohm um
Largest residual / largest Y 5.6e-11, 1-R2 7.5e-21
Control, constant 20 kohm um: 40.000 cm2/Vs
With attenuation 0.01 /V: 25.926 cm2/Vs
Twin device, largest relative current difference 2.3e-06
L=0.2 um: apparent mobility 16.97 cm2/Vs
L=0.5 um: apparent mobility 25.93 cm2/Vs
L=1.0 um: apparent mobility 31.46 cm2/Vs
L=2.0 um: apparent mobility 35.22 cm2/Vs
L=5.0 um: apparent mobility 37.94 cm2/Vs
Mobility from L/mu_app against L: 40.000 cm2/Vs
Mobility from RW against L at 20 V: 40.000 cm2/Vs
Contact resistance from RW at L=0: 10.84 kohm um
Fixed contact resistivity 3.0e-06 ohm cm2:
  mobility 28.27 cm2/Vs, Vt 0.97 V
  residual 0.438 % of largest Y, 1-R2 1.0e-04
Contact threshold 3 V above channel threshold:
  mobility 26.56 cm2/Vs, Vt 3.48 V
  residual 0.250 % of largest Y, 1-R2 1.6e-05
Change of apparent mobility by neglected effects:
  finite drain bias: +0.00 %
  drain bias + velocity saturation: -0.55 %
  Fermi filling + traps: -1.54 %
  threshold drift 0.5 V in sweep: -2.50 %
  mobility ~ overdrive^0.1: +0.13 %
  contact threshold +3 V: +2.43 %
Rough inputs: v_sat 3e+06 cm/s, mass 0.5, traps 1e+12 /eV/cm2
Fringing capacitance, upper bound 3.95 %
  shift on doubling the mesh 0.002 %
Heating at 30 V 0.017 K
Oxide field 3.56 MV/cm, tunnel current 1e-32 A
Drop per contact at 10 V 9.4 mV, kT/q 25.9 mV
```
